# Harmonic-mean read reference for Gaussian resistance states of equal fractional spread: test program

```python
# Result under test: two resistance states are Gaussian with means a < b and
# standard deviations s*a and s*b (same fraction s). The reference x giving
# equal misread probabilities is the harmonic mean H = 2ab/(a+b), not (a+b)/2.
# T = (b-a)/a is the magnetoresistance ratio; z is a margin in standard deviations.
# "low error": a low-state cell lies above x; "high error": a high-state cell below x.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm


def gaussian(mean, sd):
    return lambda r: np.exp(-0.5 * ((r - mean) / sd) ** 2) / (sd * np.sqrt(2 * np.pi))


def gaussian_conductance(mean_r, s):
    density = gaussian(1 / mean_r, s / mean_r)
    return lambda r: density(1 / r) / r ** 2


def lognormal(mean, s):
    width = np.sqrt(np.log(1 + s * s))
    density = gaussian(np.log(mean) - width ** 2 / 2, width)
    return lambda r: density(np.log(r)) / r


def tail_areas(x, low_pdf, high_pdf):
    opts = dict(epsabs=0, epsrel=1e-9, limit=300)
    return (quad(low_pdf, x, 6 * x, **opts)[0],
            quad(high_pdf, x / 20, x, **opts)[0])


def balance_point(a, b, low_pdf, high_pdf):
    def log_ratio(x):
        p_low, p_high = tail_areas(x, low_pdf, high_pdf)
        return np.log(p_low) - np.log(p_high)
    return brentq(log_ratio, a, b, xtol=1e-11)


def harmonic(a, b):
    return 2 * a * b / (a + b)


def errors(x, a, b, sd_a, sd_b):
    return norm.sf((x - a) / sd_a), norm.sf((b - x) / sd_b)


def weighted_reference(a, b, sd_a, sd_b):
    return (sd_b * a + sd_a * b) / (sd_a + sd_b)


def least_sum_reference(a, b, s):
    root = np.sqrt(1 + 2 * s * s * np.log(b / a) * (b + a) / (b - a))
    return harmonic(a, b) / 2 * (1 + root)


# ---- tests of the main result, from integrated densities
worst = 0.0
for T, s in [(0.5, 0.05), (1.0, 0.06), (2.0, 0.10), (1.5, 0.12)]:
    a, b = 1.0, 1.0 + T
    pdfs = gaussian(a, s * a), gaussian(b, s * b)
    x = balance_point(a, b, *pdfs)
    worst = max(worst, abs(x / harmonic(a, b) - 1))
    assert abs(x / harmonic(a, b) - 1) < 1e-7
    p_low, p_high = tail_areas(x, *pdfs)
    assert abs(p_low / norm.sf(T / (s * (2 + T))) - 1) < 1e-5
    m_low, m_high = tail_areas((a + b) / 2, *pdfs)
    assert m_high > p_high > m_low
    assert abs(norm.isf(m_low) / norm.isf(m_high) - (1 + T)) < 1e-5
    # the balance point minimizes the larger error
    best = minimize_scalar(lambda y: np.log(max(tail_areas(y, *pdfs))),
                           bounds=(a, b), method="bounded",
                           options={"xatol": 1e-8})
    assert abs(best.x - harmonic(a, b)) < 1e-5
    # least total error: the flat minimum limits the position accuracy
    least = minimize_scalar(lambda y: np.log(sum(tail_areas(y, *pdfs))),
                            bounds=(a, b), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(least.x - least_sum_reference(a, b, s)) < 2e-5
    assert least.x > harmonic(a, b) + 1e-4

# arbitrary spreads, including equal absolute spreads
for sd_a, sd_b in [(0.08, 0.08), (0.05, 0.13), (0.12, 0.07)]:
    pdfs = gaussian(1.0, sd_a), gaussian(2.0, sd_b)
    x = balance_point(1.0, 2.0, *pdfs)
    assert abs(x - weighted_reference(1.0, 2.0, sd_a, sd_b)) < 1e-7
    assert abs(norm.isf(tail_areas(x, *pdfs)[0]) - 1 / (sd_a + sd_b)) < 1e-5

# direct counting of misread cells at a large spread
rng = np.random.default_rng(7)
count, s_mc = 2_000_000, 0.20
low_cells = rng.normal(1.0, s_mc, count)
high_cells = rng.normal(2.0, 2 * s_mc, count)
mc_h = [np.mean(low_cells > 4 / 3), np.mean(high_cells < 4 / 3)]
mc_m = [np.mean(low_cells > 1.5), np.mean(high_cells < 1.5)]
p_mc = norm.sf(1 / (3 * s_mc))
mc_tol = 5 * np.sqrt(p_mc / count)
assert max(abs(mc_h[0] - p_mc), abs(mc_h[1] - p_mc)) < mc_tol
assert mc_m[1] > 10 * mc_m[0]

# ---- example inputs: rough typical values for an MgO junction cell
diameter_nm, ra_ohm_um2, T, s = 50.0, 10.0, 1.0, 0.06
v_read, bits, target = 0.10, 64 * 2 ** 20, 1e-9
area_um2 = np.pi * (diameter_nm * 1e-3) ** 2 / 4
a = ra_ohm_um2 / area_um2
b = a * (1 + T)
H, M = harmonic(a, b), (a + b) / 2
sd_a, sd_b = s * a, s * b
eH, eM = errors(H, a, b, sd_a, sd_b), errors(M, a, b, sd_a, sd_b)
x_sum = least_sum_reference(a, b, s)
eS = errors(x_sum, a, b, sd_a, sd_b)
s_allowed = T / ((2 + T) * norm.isf(target))
assert abs(T / (s_allowed * (2 + T)) - norm.isf(target)) < 1e-10
i_low, i_high, i_ref = (1e6 * v_read / r for r in (a, b, H))
assert abs(i_ref - (i_low + i_high) / 2) < 1e-9

# ---- other tail shapes (resistance in units of a)
# Log-normal: mean resistances a and b, fractional spread s. Gaussian conductance:
# mean conductances 1/a and 1/b, each with fractional spread s, so that a and b are
# only approximately the mean resistances in that case.
cond = gaussian_conductance(1.0, s), gaussian_conductance(1 + T, s)
logn = lognormal(1.0, s), lognormal(1 + T, s)
x_cond = balance_point(1.0, 1 + T, *cond) * a
x_logn = balance_point(1.0, 1 + T, *logn) * a
assert abs(x_cond / M - 1) < 1e-7
assert abs(x_logn / np.sqrt(a * b / (1 + s * s)) - 1) < 1e-7
e_cond, e_logn = tail_areas(H / a, *cond), tail_areas(H / a, *logn)

# ---- hot operation: smaller magnetoresistance, low state unchanged
T_hot, temp, temp_hot = 0.85, 300.0, 358.15
b_hot = a * (1 + T_hot)
e_hot = errors(H, a, b_hot, sd_a, s * b_hot)
H_hot = harmonic(a, b_hot)
e_hot_new = errors(H_hot, a, b_hot, sd_a, s * b_hot)

# ---- independent spread of the magnetoresistance widens the high state
# The high state is replaced by a Gaussian of equal width. The product of the two
# Gaussian factors has a thinner lower tail, with about a third of this high error.
t_spread = 0.05
c = t_spread * T / (1 + T)
s_high = np.sqrt((1 + s * s) * (1 + c * c) - 1)
sample = rng.normal(1, s, count) * (1 + T * rng.normal(1, t_spread, count))
assert abs(np.std(sample) / (1 + T) / s_high - 1) < 4e-3
e_tmr = errors(H, a, b, sd_a, s_high * b)

# ---- access transistor in series
r_tr, sd_tr = 2000.0, 100.0
sd_a_tr, sd_b_tr = np.hypot(sd_a, sd_tr), np.hypot(sd_b, sd_tr)
naive = harmonic(a + r_tr, b + r_tr)
assert abs(weighted_reference(a + r_tr, b + r_tr, sd_a, sd_b) - H - r_tr) < 1e-6
e_tr = errors(H + r_tr, a + r_tr, b + r_tr, sd_a_tr, sd_b_tr)
e_naive = errors(naive, a + r_tr, b + r_tr, sd_a_tr, sd_b_tr)

# ---- sense-amplifier offset, averaged over its Gaussian distribution
offset_ua = 0.30
e_off = [quad(lambda d: gaussian(0, offset_ua)(d) *
              errors(1e6 * v_read / (i_ref + d), a, b, sd_a, sd_b)[k],
              -9 * offset_ua, 9 * offset_ua, epsabs=0, epsrel=1e-8,
              limit=200)[0] for k in (0, 1)]

# ---- thermal and shot noise from forward and backward tunnelling
u = const.e * v_read / (const.k * temp)
fermi = lambda y: 1 / (1 + np.exp(y))
forward = quad(lambda y: fermi(y - u) * (1 - fermi(y)), -40, 50)[0]
backward = quad(lambda y: fermi(y) * (1 - fermi(y - u)), -40, 50)[0]
coth = 1 / np.tanh(u / 2)
assert abs((forward + backward) / (forward - backward) / coth - 1) < 1e-6
t_read = 5e-9
bandwidth = 1 / (2 * t_read)
noise_ua = 1e6 * np.sqrt(2 * const.e * i_low * 1e-6 * coth * bandwidth)

# ---- read disturb of a single-domain perpendicular layer
# The stationary escape rate is used from the start of the pulse. With these inputs
# the read lasts only about two relaxation times, too short for that rate to set in,
# so the result is too high by orders of magnitude.
delta, i_crit_ua, t_attempt = 60.0, 60.0, 1e-9
ratio = i_low / i_crit_ua
work = quad(lambda q: 2 * (np.cos(q) - ratio) * np.sin(q), 0, np.arccos(ratio))[0]
assert abs(work - (1 - ratio) ** 2) < 1e-9
delta_hot = delta * temp / temp_hot
disturb, disturb_hot = (-np.expm1(-t_read / t_attempt * np.exp(-d * work))
                        for d in (delta, delta_hot))
barrier_nm, breakdown = 1.0, 10.0
field = v_read / (barrier_nm * 1e-7) / 1e6


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def pair(label, p):
    print(f"{label}: low {p[0]:.3e}, high {p[1]:.3e}")


print(f"largest relative gap, root search vs harmonic mean: {worst:.1e}")
print(f"sampling: T = 1, s = {s_mc}, {count} cells per state")
pair("sampled errors at harmonic mean", mc_h)
show("predicted common error in sampling case", p_mc)
pair("sampled errors at midpoint", mc_m)
print(f"inputs: diameter {diameter_nm} nm, RA {ra_ohm_um2} ohm um2")
print(f"inputs: T {100*T:.0f} %, s {100*s:.0f} %, read voltage {v_read} V")
show("junction area", area_um2 * 1e6, "nm2")
print(f"mean resistances: low {a:.1f}, high {b:.1f} ohm")
print(f"standard deviations: low {sd_a:.1f}, high {sd_b:.1f} ohm")
print(f"harmonic mean {H:.1f}, midpoint {M:.1f}, gap {M-H:.1f} ohm")
print(f"currents: low {i_low:.3f}, high {i_high:.3f}, reference {i_ref:.3f} uA")
show("common margin at harmonic mean", (H - a) / sd_a, "standard deviations")
print(f"midpoint margins: low {(M-a)/sd_a:.3f}, high {(b-M)/sd_b:.3f}")
pair("errors at harmonic mean", eH)
pair("errors at midpoint", eM)
show("high error, midpoint / harmonic", eM[1] / eH[1])
print(f"array size: {bits} cells, half in each state")
show("expected misreads at harmonic mean", bits * sum(eH) / 2, "cells")
show("expected misreads at midpoint", bits * sum(eM) / 2, "cells")
print(f"spread allowed for error {target:.0e}: {100*s_allowed:.3f} %")
show("least-total-error reference", x_sum, "ohm")
pair("errors there", eS)
show("total error there / total at harmonic mean", sum(eS) / sum(eH))
show("negative-resistance margin 1/s", 1 / s, "standard deviations")
show("balance point, Gaussian conductance", x_cond, "ohm")
pair("errors at H, Gaussian conductance", e_cond)
show("balance point, log-normal resistance", x_logn, "ohm")
pair("errors at H, log-normal resistance", e_logn)
print(f"hot case: {temp_hot-273.15:.0f} C, T {100*T_hot:.0f} %")
pair("hot errors, reference kept at H", e_hot)
show("hot harmonic mean", H_hot, "ohm")
pair("hot errors, reference re-centred", e_hot_new)
print(f"T spread {100*t_spread:.0f} % gives high-state spread {100*s_high:.3f} %")
pair("errors at H with T spread, high state taken as Gaussian", e_tmr)
print(f"transistor: {r_tr:.0f} ohm, standard deviation {sd_tr:.0f} ohm")
print(f"references: H + r {H+r_tr:.1f}, harmonic of totals {naive:.1f} ohm")
pair("errors at H + r", e_tr)
pair("errors at harmonic of totals", e_naive)
show("sense offset, standard deviation", offset_ua, "uA")
pair("errors at H with sense offset", e_off)
print(f"read time {t_read*1e9:.0f} ns, bandwidth {bandwidth/1e6:.0f} MHz")
show("thermal and shot noise, low state, rms", noise_ua, "uA")
print(f"disturb inputs: barrier {delta:.0f} kT at {temp:.0f} K")
print(f"critical current {i_crit_ua:.0f} uA, attempt time {t_attempt*1e9:.0f} ns")
print(f"read / critical current {ratio:.4f}, barrier factor {work:.4f}")
print(f"disturb per read if the stationary rate held (far too high for this short pulse): {disturb:.2e} at 300 K, {disturb_hot:.2e} hot")
print(f"barrier {barrier_nm} nm: field {field:.2f} MV/cm")
print(f"rough breakdown field taken: {breakdown:.0f} MV/cm")
print("done: every assertion held")
```

It prints:

```
largest relative gap, root search vs harmonic mean: 2.5e-14
sampling: T = 1, s = 0.2, 2000000 cells per state
sampled errors at harmonic mean: low 4.784e-02, high 4.791e-02
predicted common error in sampling case: 0.04779
sampled errors at midpoint: low 6.146e-03, high 1.058e-01
inputs: diameter 50.0 nm, RA 10.0 ohm um2
inputs: T 100 %, s 6 %, read voltage 0.1 V
junction area: 1963.5 nm2
mean resistances: low 5093.0, high 10185.9 ohm
standard deviations: low 305.6, high 611.2 ohm
harmonic mean 6790.6, midpoint 7639.4, gap 848.8 ohm
currents: low 19.635, high 9.817, reference 14.726 uA
common margin at harmonic mean: 5.5556 standard deviations
midpoint margins: low 8.333, high 4.167
errors at harmonic mean: low 1.384e-08, high 1.384e-08
errors at midpoint: low 3.930e-17, high 1.545e-05
high error, midpoint / harmonic: 1116.9
array size: 67108864 cells, half in each state
expected misreads at harmonic mean: 0.92855 cells
expected misreads at midpoint: 518.56 cells
spread allowed for error 1e-09: 5.558 %
least-total-error reference: 6815.9 ohm
errors there: low 8.581e-09, high 1.753e-08
total error there / total at harmonic mean: 0.94341
negative-resistance margin 1/s: 16.667 standard deviations
balance point, Gaussian conductance: 7639.4 ohm
errors at H, Gaussian conductance: low 1.545e-05, high 3.930e-17
balance point, log-normal resistance: 7189.6 ohm
errors at H, log-normal resistance: low 6.862e-07, high 8.261e-12
hot case: 85 C, T 85 %
hot errors, reference kept at H: low 1.384e-08, high 1.623e-06
hot harmonic mean: 6611.9 ohm
hot errors, reference re-centred: low 3.335e-07, high 3.335e-07
T spread 5 % gives high-state spread 6.502 %
errors at H with T spread, high state taken as Gaussian: low 1.384e-08, high 1.473e-07
transistor: 2000 ohm, standard deviation 100 ohm
references: H + r 8790.6, harmonic of totals 8966.7 ohm
errors at H + r: low 6.458e-08, high 2.095e-08
errors at harmonic of totals: low 2.809e-09, high 1.006e-07
sense offset, standard deviation: 0.3 uA
errors at H with sense offset: low 1.692e-07, high 3.207e-08
read time 5 ns, bandwidth 100 MHz
thermal and shot noise, low state, rms: 0.025613 uA
disturb inputs: barrier 60 kT at 300 K
critical current 60 uA, attempt time 1 ns
read / critical current 0.3272, barrier factor 0.4526
disturb per read if the stationary rate held (far too high for this short pulse): 8.04e-12 at 300 K, 6.61e-10 hot
barrier 1.0 nm: field 1.00 MV/cm
rough breakdown field taken: 10 MV/cm
done: every assertion held
```
